# How long a simulation gives the mean squared dipole to one percent: a program that tests the result

```python
"""Run length needed for a one percent standard error in <|M|^2>.

Result under test: for a Gaussian dipole M with zero mean, three independent
components and correlation exp(-t/tau), the time average of |M|^2 over a
run T has relative variance 2 tau/(3 T) when T >> tau.
Hence T = 2 tau/(3 delta^2), where delta is the relative standard error.
Reduced units: time in tau, each dipole component in its rms value s.
Example: rough model parameters for cubic BaTiO3 above its Curie point.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.signal import lfilter

rng = np.random.default_rng(20231)
delta = 0.01


def relative_variance(length):
    """Derived finite-run relative variance; length in units of tau."""
    return 2 / (3 * length) * (1 + np.expm1(-2 * length) / (2 * length))


def simulate(length, step, copies, batch=100):
    """Exact Gaussian trajectories: time averages of |M|^2 and |mean M|^2."""
    count = int(round(length / step))
    memory = np.exp(-step)
    squares, squared_means = [], []
    for _ in range(copies // batch):
        noise = rng.standard_normal((batch, 3, count))
        noise[:, :, 1:] *= np.sqrt(1 - memory**2)
        dipole = lfilter([1.0], [1.0, -memory], noise, axis=-1)
        squared_means.append((dipole.mean(axis=2)**2).sum(axis=1))
        squares.append((dipole**2).mean(axis=2).sum(axis=1))
    return np.concatenate(squares), np.concatenate(squared_means)


# Covariance of the squared dipole, from Gaussian quadrature
nodes, weights = np.polynomial.hermite_e.hermegauss(12)
weights = weights / weights.sum()
first, second = np.meshgrid(nodes, nodes, indexing="ij")
joint = np.outer(weights, weights)
for corr in (0.0, 0.3, 0.8, 1.0):
    later = corr * first + np.sqrt(1 - corr**2) * second
    covariance = 3 * (np.sum(joint * first**2 * later**2)
                      - np.sum(joint * first**2) * np.sum(joint * later**2))
    assert abs(covariance - 6 * corr**2) < 1e-10
single_reading = covariance / 9  # corr = 1: static relative variance

# Finite-run formula against direct integration of the covariance
for length in (0.5, 5.0, 50.0):
    integral = quad(lambda t: (length - t) * 6 * np.exp(-t)**2,
                    0, length, epsabs=1e-11, limit=200)[0]
    direct = 2 * integral / length**2 / 9
    assert abs(direct / relative_variance(length) - 1) < 1e-7

length_limit = 2 / (3 * delta**2)
length_full = brentq(lambda x: relative_variance(x) - delta**2, 100, 1e5)
assert abs(length_full / length_limit - 1) < 1e-3
length_single = 2 / delta**2
length_wrong = 4 / (3 * delta**2)

# Full-length trajectories: sampling error of the spread is about 2.2 percent
long_squares, _ = simulate(length_limit, 0.25, 1000)
measured_error = long_squares.std(ddof=1) / 3
assert abs(measured_error / delta - 1) < 0.10
assert abs(long_squares.mean() / 3 - 1) < 0.002

# Short trajectories: finite-run variance and bias of mean subtraction
short = 50.0
short_squares, short_means = simulate(short, 0.1, 8000)
short_variance = short_squares.var(ddof=1) / 9
assert abs(short_variance / relative_variance(short) - 1) < 0.08


def subtraction_bias(length):
    return -2 / length * (1 + np.expm1(-length) / length)


short_bias = -short_means.mean() / 3
assert abs(short_bias / subtraction_bias(short) - 1) < 0.05

# Stored readings: explicit sum over all lags against the closed form


def storage_factor(step):
    return step / np.tanh(step)


for step in (0.1, 0.5, 2.0):
    count = int(round(length_limit / step))
    lag = np.arange(1, count)
    pair_sum = count + 2 * np.sum((count - lag) * np.exp(-2 * step * lag))
    explicit = 2 / 3 * pair_sum / count**2
    closed = 2 / (3 * count * step) * storage_factor(step)
    assert abs(explicit / closed - 1) < 1e-3

# Worked example: all material inputs are rough
temperature = 450.0       # K
strength = 2000.0         # dielectric strength
tau_ps = 1.0              # dipole correlation time
cells, edge_nm = 12, 0.4
fast_ps = 0.05            # fast inertial decay time
store_ps = 0.1            # interval between stored dipoles
step_fs = 1.0
landau4 = 2.0e8           # J m^5 / C^4, magnitude
landau6 = 3.0e9           # J m^9 / C^6
volume = (cells * edge_nm * 1e-9)**3
thermal = const.k * temperature
component = np.sqrt(const.epsilon_0 * strength * volume * thermal)
rms_dipole = np.sqrt(3) * component
debye = 1e-21 / const.c
polarization = component / volume

# Permittivity from the mean dipole in an explicit macroscopic field
field = 1e6               # V/m
x = np.linspace(-12, 12, 24001)
boltzmann = np.exp(-x**2 / 2 + x * component * field / thermal)
mean_dipole = component * np.sum(x * boltzmann) / np.sum(boltzmann)
response = mean_dipole / (volume * const.epsilon_0 * field)
assert abs(response / strength - 1) < 1e-8

# Inertia: overdamped oscillator with slow and fast decay times
fast = fast_ps / tau_ps


def inertial_correlation(t):
    return (np.exp(-t) - fast * np.exp(-t / fast)) / (1 - fast)


drift = np.array([[0, 1], [-1 / fast, -(1 + 1 / fast)]])
for t in (0.02, 0.3, 2.0):
    assert abs(expm(drift * t)[0, 0] - inertial_correlation(t)) < 1e-10
square_integral = quad(lambda t: inertial_correlation(t)**2, 0, 40,
                       points=[0.1, 1, 5], limit=200)[0]
inertial_closed = (1 + 3 * fast + fast**2) / (2 * (1 + fast))
assert abs(square_integral / inertial_closed - 1) < 1e-7
length_inertia = 4 * square_integral / (3 * delta**2)

# Anharmonicity: overdamped motion in u = r^2/2 + g4 r^4 + g6 r^6
r = np.linspace(1e-6, 10, 8001)
spacing = r[1] - r[0]


def radial_weight(g4, g6):
    weight = r**2 * np.exp(-(r**2 / 2 + g4 * r**4 + g6 * r**6))
    return weight / weight.sum()


def anharmonic(g4, g6, size):
    """T times relative variance, dipole correlation time, mean square."""
    weight = radial_weight(g4, g6)
    mean_square = weight @ r**2
    k = np.arange(1, size + 1)[:, None]
    scaled = r / 3
    even = scaled**(2 * k)
    slope = 2 * k * scaled**(2 * k - 1) / 3
    stiffness = (slope * weight) @ slope.T
    load = (even * weight) @ (r**2 - mean_square)
    noise_time = 2 * load @ np.linalg.solve(stiffness, load)
    noise_time /= mean_square**2
    odd = scaled**(2 * k - 1)
    slope = (2 * k - 1) * scaled**(2 * k - 2) / 3
    stiffness = ((slope * weight) @ slope.T
                 + 2 * ((odd / r) * weight) @ (odd / r).T)
    load = (odd * weight) @ r
    dipole_time = load @ np.linalg.solve(stiffness, load) / mean_square
    return noise_time, dipole_time, mean_square


def radial_quadrature(g4, g6):
    """Same integrated noise from the radial probability flux."""
    weight = radial_weight(g4, g6)
    mean_square = weight @ r**2
    source = weight * (mean_square - r**2)
    flux = np.cumsum(source) - source / 2
    keep = r < 6
    slope_square = np.sum(flux[keep]**2 / weight[keep]) * spacing**2
    return 2 * slope_square / mean_square**2


assert np.allclose(anharmonic(0, 0, 5), (2 / 3, 1, 3), rtol=1e-6)
g4 = landau4 * volume * polarization**4 / thermal
g6 = landau6 * volume * polarization**6 / thermal
anharmonic_results = {}
basis_shift = 0.0
for sign in (1, -1):
    coarse = np.array(anharmonic(sign * g4, g6, 5))
    fine = np.array(anharmonic(sign * g4, g6, 7))
    basis_shift = max(basis_shift, np.max(abs(fine / coarse - 1)))
    assert abs(radial_quadrature(sign * g4, g6) / fine[0] - 1) < 3e-3
    anharmonic_results[sign] = fine
assert basis_shift < 2e-3

run_ns = length_limit * tau_ps / 1000
print("GENERAL RESULT")
print(f"target relative standard error: {100 * delta:.1f} %")
print(f"relative variance of one reading: {single_reading:.4f}")
print(f"run length, long-run formula: {length_limit:.1f} tau")
print(f"run length, finite-run formula: {length_full:.1f} tau")
print(f"run length, one component only: {length_single:.0f} tau")
print(f"run length if |M|^2 wrongly decays with tau: {length_wrong:.0f} tau")
print("SIMULATED GAUSSIAN TRAJECTORIES")
print(f"full-length runs: {len(long_squares)}")
print(f"measured relative standard error: {100 * measured_error:.3f} %")
print(f"short-run length: {short:.0f} tau, runs: {len(short_squares)}")
print(f"short-run relative variance, measured: {short_variance:.5f}")
print(f"short-run relative variance, formula: {relative_variance(short):.5f}")
print(f"short-run subtraction bias, measured: {100 * short_bias:.2f} %")
print(f"short-run subtraction bias, formula: "
      f"{100 * subtraction_bias(short):.2f} %")
print("EXAMPLE: CUBIC BaTiO3, ROUGH MODEL PARAMETERS")
print(f"temperature: {temperature:.0f} K")
print(f"dielectric strength: {strength:.0f}")
print(f"dipole correlation time: {tau_ps:.1f} ps")
print(f"cells per side: {cells}, cell edge: {edge_nm:.1f} nm")
print(f"box volume: {volume * 1e27:.1f} nm^3")
print(f"rms total dipole: {rms_dipole / debye:.0f} D")
print(f"rms polarization per component: {100 * polarization:.2f} uC/cm2")
print(f"field in response test: {field * 1e-8:.2f} MV/cm")
print(f"dielectric strength from response test: {response:.2f}")
print(f"required run: {run_ns:.2f} ns")
print(f"time step: {step_fs:.1f} fs")
print(f"number of steps: {run_ns * 1e6 / step_fs / 1e6:.2f} million")
print(f"standard error of dielectric strength: {delta * strength:.0f}")
print("EFFECTS LEFT OUT OF THE SIMPLE ESTIMATE")
print(f"storage interval: {store_ps:.1f} ps")
print(f"added run length from storage interval: "
      f"{100 * (storage_factor(store_ps / tau_ps) - 1):.2f} %")
print(f"mean-subtraction bias at full length: "
      f"{100 * subtraction_bias(length_limit):.3f} %")
print(f"fast inertial time: {fast_ps:.2f} ps")
print(f"run length with inertia: {length_inertia * tau_ps / 1000:.2f} ns")
print(f"change from inertia: {100 * (length_inertia/length_limit - 1):.1f} %")
print(f"quartic coefficient, magnitude: {landau4:.1e} J m^5/C^4")
print(f"sextic coefficient: {landau6:.1e} J m^9/C^6")
print(f"reduced quartic and sextic terms: {g4:.2e}, {g6:.2e}")
for sign, name in ((1, "positive"), (-1, "negative")):
    noise_time, dipole_time, mean_square = anharmonic_results[sign]
    print(f"{name} quartic: change of mean square: "
          f"{100 * (mean_square / 3 - 1):.1f} %")
    print(f"{name} quartic: dipole correlation time: "
          f"{dipole_time * tau_ps:.3f} ps")
    print(f"{name} quartic: run length: "
          f"{noise_time / delta**2 * tau_ps / 1000:.2f} ns")
    print(f"{name} quartic: run length in altered correlation times: "
          f"{noise_time / delta**2 / dipole_time:.0f}")
print(f"largest basis shift, 5 to 7 functions: {100 * basis_shift:.5f} %")
print("all good")
```

It prints:

```
GENERAL RESULT
target relative standard error: 1.0 %
relative variance of one reading: 0.6667
run length, long-run formula: 6666.7 tau
run length, finite-run formula: 6666.2 tau
run length, one component only: 20000 tau
run length if |M|^2 wrongly decays with tau: 13333 tau
SIMULATED GAUSSIAN TRAJECTORIES
full-length runs: 1000
measured relative standard error: 1.023 %
short-run length: 50 tau, runs: 8000
short-run relative variance, measured: 0.01337
short-run relative variance, formula: 0.01320
short-run subtraction bias, measured: -3.97 %
short-run subtraction bias, formula: -3.92 %
EXAMPLE: CUBIC BaTiO3, ROUGH MODEL PARAMETERS
temperature: 450 K
dielectric strength: 2000
dipole correlation time: 1.0 ps
cells per side: 12, cell edge: 0.4 nm
box volume: 110.6 nm^3
rms total dipole: 1811 D
rms polarization per component: 3.15 uC/cm2
field in response test: 0.01 MV/cm
dielectric strength from response test: 2000.00
required run: 6.67 ns
time step: 1.0 fs
number of steps: 6.67 million
standard error of dielectric strength: 20
EFFECTS LEFT OUT OF THE SIMPLE ESTIMATE
storage interval: 0.1 ps
added run length from storage interval: 0.33 %
mean-subtraction bias at full length: -0.030 %
fast inertial time: 0.05 ps
run length with inertia: 7.32 ns
change from inertia: 9.8 %
quartic coefficient, magnitude: 2.0e+08 J m^5/C^4
sextic coefficient: 3.0e+09 J m^9/C^6
reduced quartic and sextic terms: 3.52e-03, 5.26e-05
positive quartic: change of mean square: -6.8 %
positive quartic: dipole correlation time: 0.933 ps
positive quartic: run length: 5.42 ns
positive quartic: run length in altered correlation times: 5811
negative quartic: change of mean square: 6.8 %
negative quartic: dipole correlation time: 1.068 ps
negative quartic: run length: 7.98 ns
negative quartic: run length in altered correlation times: 7469
largest basis shift, 5 to 7 functions: 0.00000 %
all good
```
